# Why gain saturation red-shifts short pulses in semiconductor optical amplifiers: a program that tests the result

```python
"""
Result under test: a short pulse that saturates a semiconductor amplifier with
linewidth-enhancement factor alpha > 0, and with no carrier recovery, internal
loss, gain compression or carrier heating, is shifted by
    shift = -(alpha/(4 pi)) * (P_out - P_in)/E_sat  < 0   (red, at all times),
    P_out = P_in*exp(h),
    h = -ln(1 - (1 - 1/G0)*exp(-U/E_sat)).
h: gain exponent; G0: unsaturated gain; U: input energy received so far;
E_sat = photon energy * active area / (confinement * differential gain).
The other side of each test is a simulation of the carrier density N(z, t).
The phase convention is exp(i*k*z - i*omega*t), so shift = -(dphase/dt)/(2 pi).
Internal units: ps, pJ, W (= pJ/ps), THz, cm.  Time is local (moving frame).
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.special import erf

# Round parameters, rough typical values for a telecom-band amplifier
wavelength_nm = 1550.0
length = 0.05                  # cm
width, thickness = 2e-4, 2e-5  # cm
confinement = 0.3
diff_gain = 2.5e-16            # cm^2
transparency = 1.0e18          # cm^-3
alpha = 5.0
gain0_db = 20.0
pulse_energy, pulse_fwhm = 0.020, 20.0   # pJ, ps
recovery = 500.0               # ps, used only to size its neglect
compression_power = 1.0        # W, gain = g/(1 + P/compression_power)
alpha_heat = 2.0               # index response to the compressed gain
internal_loss = 10.0           # 1/cm
tilt_width = 5.0               # THz over which h would change by h0

nu0 = const.c / (wavelength_nm * 1e-9) * 1e-12
photon_energy = const.h * nu0 * 1e12 * 1e12
k0 = 2 * np.pi / (wavelength_nm * 1e-7)
area = width * thickness
e_sat = photon_energy * area / (confinement * diff_gain)
index_slope = -alpha * diff_gain / (2 * k0)       # dn/dN, cm^3
h0 = gain0_db * np.log(10) / 10
excess0 = h0 / (length * confinement * diff_gain)  # N - transparency

time = np.linspace(-60, 60, 3001)
dt = time[1] - time[0]
dz = length / 200


def input_power(t, pulses):
    """Sum of Gaussian pulses, each (energy, centre, FWHM)."""
    total = 0.0
    for energy, centre, fwhm in pulses:
        s = fwhm / np.sqrt(8 * np.log(2))
        total = total + energy * np.exp(-(t - centre)**2 / (2 * s**2)) / (
            s * np.sqrt(2 * np.pi))
    return total


def input_energy(t, pulses):
    total = 0.0
    for energy, centre, fwhm in pulses:
        s = fwhm / np.sqrt(8 * np.log(2))
        total = total + energy * (1 + erf((t - centre) / (s * np.sqrt(2)))) / 2
    return total


def formula(t, pulses, h_start):
    """Closed-form gain exponent and frequency shift in GHz."""
    u = input_energy(t, pulses) / e_sat
    h = -np.log(1 - (1 - np.exp(-h_start)) * np.exp(-u))
    extracted = input_power(t, pulses) * (np.exp(h) - 1)
    return h, -1000 * alpha / (4 * np.pi) * extracted / e_sat


def along_z(f):
    """Running trapezoidal integral over the amplifier length."""
    return np.concatenate(([0.0], np.cumsum((f[1:] + f[:-1]) * dz / 2)))


def simulate(pulses, start, t_rec=np.inf, p_comp=np.inf, loss=0.0, a_heat=0.0):
    """March N(z) in time; the light crosses the carriers present at each time."""
    excess = np.full(201, start)
    power = np.zeros(201)
    p_start = input_power(time, pulses)
    p_middle = input_power(time + dt / 2, pulses)
    rounds = 1 if np.isinf(p_comp) else 5

    def light_and_rate(p_in, carriers, guess):
        for _ in range(rounds):
            gain = confinement * diff_gain * carriers / (1 + guess / p_comp)
            guess = p_in * np.exp(along_z(gain - loss))
        gain = confinement * diff_gain * carriers / (1 + guess / p_comp)
        rate = (start - carriers) / t_rec - gain * guess / (photon_energy * area)
        return guess, gain, rate

    p_out, phase, h = (np.zeros(time.size) for _ in range(3))
    for i in range(time.size):
        power, gain, rate = light_and_rate(p_start[i], excess, power)
        material_gain = confinement * diff_gain * excess
        p_out[i] = power[-1]
        h[i] = along_z(material_gain)[-1]
        path = along_z(confinement * index_slope * (excess - start))[-1]
        phase[i] = k0 * path + a_heat / 2 * along_z(material_gain - gain)[-1]
        if i < time.size - 1:
            middle = excess + rate * dt / 2
            _, _, rate = light_and_rate(p_middle[i], middle, power)
            excess = excess + rate * dt
    shift = -1000 * np.gradient(phase, time) / (2 * np.pi)
    return {"p": p_out, "phase": phase, "h": h, "shift": shift, "end": excess}


def mean_shift(p, shift):
    return np.sum(p * shift) / np.sum(p)


def blue_percent(run):
    return 100 * np.sum(run["p"][run["shift"] > 1e-6]) / np.sum(run["p"])


# Main case: simulation against closed form
pulse = [(pulse_energy, 0.0, pulse_fwhm)]
base = simulate(pulse, excess0)
h_exact, shift_exact = formula(time, pulse, h0)
p_in = input_power(time, pulse)
p_exact = p_in * np.exp(h_exact)
peak = np.max(np.abs(shift_exact))
assert np.max(np.abs(base["h"] - h_exact)) < 1e-3
assert np.max(np.abs(base["shift"] - shift_exact)) < 0.003 * peak
assert np.max(base["shift"]) < 1e-6       # rounding only

# Frequency from the crest times of the real optical wave
phase_curve = CubicSpline(time, base["phase"])


def crest_time(number):
    t = number / nu0
    for _ in range(6):
        t = (number + phase_curve(t) / (2 * np.pi)) / nu0
    return t


sample_times = np.array([-20.0, -10.0, 0.0, 10.0, 20.0])
crest_shift = []
for t in sample_times:
    n = round(nu0 * t)
    spacing = crest_time(n + 100) - crest_time(n - 100)
    crest_shift.append(1000 * (200 / spacing - nu0))
crest_shift = np.array(crest_shift)
h_sample, shift_sample = formula(sample_times, pulse, h0)
# 200 crests average over about 1 ps, hence the tolerance
assert np.max(np.abs(crest_shift - shift_sample)) < 0.005 * peak

# Output energy and spectral centroid
energy_out = e_sat * np.log(1 + np.exp(h0) * np.expm1(pulse_energy / e_sat))
assert abs(np.sum(base["p"]) * dt / energy_out - 1) < 1e-3
field = np.sqrt(base["p"]) * np.exp(1j * base["phase"])
spectrum = np.abs(np.fft.fft(np.conj(field)))**2
frequency = 1000 * np.fft.fftfreq(time.size, dt)
centroid_fft = np.sum(frequency * spectrum) / np.sum(spectrum)
centroid = mean_shift(p_exact, shift_exact)
assert abs(centroid_fft - centroid) < 0.005 * peak

# Deep saturation by a double pulse: still red throughout in the simple model,
# which leaves out gain compression and carrier heating; for pulses this short
# the heating term can turn part of the output blue, even at low power
double = [(0.5, -10.0, 10.0), (0.3, 15.0, 5.0)]
strong = simulate(double, excess0)
h_strong, shift_strong = formula(time, double, h0)
error = np.max(np.abs(strong["shift"] - shift_strong))
assert error < 0.005 * np.max(np.abs(shift_strong))
assert np.max(strong["shift"]) < 1e-6

# Without recovery, an absorber with the same alpha shifts to the blue
h_absorber = -3.0
absorber = simulate(double, excess0 * h_absorber / h0)
_, shift_absorber = formula(time, double, h_absorber)
error = np.max(np.abs(absorber["shift"] - shift_absorber))
assert error < 0.005 * np.max(shift_absorber)
assert np.min(absorber["shift"]) > -1e-6 and np.max(absorber["shift"]) > 0.1

# Recovery much faster than the pulse: red leading edge, blue trailing edge
fast = simulate(pulse, excess0, t_rec=1.0)
assert np.max(fast["shift"]) > 0.5 * abs(np.min(fast["shift"]))
assert time[np.argmin(fast["shift"])] < 0 < time[np.argmax(fast["shift"])]

# Slow recovery: sign change where recovery balances depletion
slow = simulate(pulse, excess0, t_rec=recovery)
cross = np.where((time > 0) & (slow["shift"] > 0))[0][0]
refill = (h0 - slow["h"][cross]) / recovery
depletion = (slow["p"][cross] - p_in[cross]) / e_sat
assert abs(refill / depletion - 1) < 0.02  # one time step of resolution

# Other neglected effects; the net unsaturated gain is held fixed
compressed = simulate(pulse, excess0, p_comp=compression_power,
                      a_heat=alpha_heat)
excess_loss = excess0 + internal_loss / (confinement * diff_gain)
lossy = simulate(pulse, excess_loss, loss=internal_loss)
together = simulate(pulse, excess_loss, t_rec=recovery,
                    p_comp=compression_power, loss=internal_loss,
                    a_heat=alpha_heat)
for run in (slow, compressed, lossy, together):
    assert mean_shift(run["p"], run["shift"]) < 0
sigma_nu = 1000 * np.sqrt(8 * np.log(2)) / (4 * np.pi * pulse_fwhm)
tilt_shift = h0 / (1000 * tilt_width) * sigma_nu**2

i_peak = np.argmin(shift_exact)
print(f"wavelength {wavelength_nm:.0f} nm; photon energy "
      f"{photon_energy * 1e-12 / const.e:.4f} eV; frequency {nu0:.2f} THz")
print(f"length {length * 1e4:.0f} um; active width {width * 1e4:.1f} um; "
      f"thickness {thickness * 1e4:.2f} um")
print(f"confinement {confinement}; differential gain {diff_gain:.2e} cm^2")
print(f"alpha {alpha}; index slope dn/dN {index_slope:.3e} cm^3")
print(f"transparency density {transparency:.2e} cm^-3; initial density "
      f"{transparency + excess0:.3e} cm^-3")
print(f"unsaturated gain {gain0_db:.1f} dB = factor {np.exp(h0):.1f}; "
      f"h0 {h0:.4f}; modal gain {h0 / length:.2f} 1/cm")
print(f"saturation energy {e_sat:.3f} pJ")
print(f"input pulse: energy {pulse_energy * 1000:.1f} fJ; FWHM "
      f"{pulse_fwhm:.1f} ps; peak power {np.max(p_in) * 1000:.4f} mW")
print(f"input energy / saturation energy {pulse_energy / e_sat:.5f}")
print(f"output energy {energy_out:.4f} pJ; peak output power "
      f"{np.max(p_exact) * 1000:.2f} mW")
print(f"final h {h_exact[-1]:.4f}; fall of h {h0 - h_exact[-1]:.4f}; "
      f"final gain {10 * h_exact[-1] / np.log(10):.3f} dB")
print(f"total phase rise {alpha * (h0 - h_exact[-1]) / 2:.4f} rad")
print(f"output facet: final fall of N {excess0 - base['end'][-1]:.3e} cm^-3; "
      f"fraction of N - N0 {1 - base['end'][-1] / excess0:.4f}")
print(f"output facet: final active-index rise "
      f"{index_slope * (base['end'][-1] - excess0):.3e}")
print("time (ps) | gain factor | P_out (mW) | shift formula, crests (GHz)")
for t, h, s, c in zip(sample_times, h_sample, shift_sample, crest_shift):
    p = 1000 * input_power(t, pulse) * np.exp(h)
    print(f"{t:6.1f} | {np.exp(h):7.3f} | {p:7.3f} | {s:8.4f}, {c:8.4f}")
print(f"largest red shift {shift_exact[i_peak]:.4f} GHz at "
      f"{time[i_peak]:.2f} ps; wavelength change "
      f"{-wavelength_nm * shift_exact[i_peak] / (1000 * nu0):.5f} nm")
print(f"spectral centroid: formula {centroid:.4f} GHz; "
      f"Fourier transform {centroid_fft:.4f} GHz")
print(f"double pulse (0.5 + 0.3 pJ): shift from {np.min(strong['shift']):.2f} "
      f"to {np.max(strong['shift']):.2f} GHz; final h {h_strong[-1]:.3f}")
print(f"absorber with h0 {h_absorber:.1f}, same double pulse: largest shift "
      f"{np.max(absorber['shift']):+.3f} GHz")
print(f"1 ps recovery: shift from {np.min(fast['shift']):.4f} to "
      f"{np.max(fast['shift']):+.4f} GHz")
print(f"assumed for neglected effects: recovery {recovery:.0f} ps; compression "
      f"power {compression_power:.1f} W")
print(f"  heating index factor {alpha_heat:.1f}; internal loss "
      f"{internal_loss:.1f} 1/cm; gain tilt h0 per {tilt_width:.1f} THz")
print("case | largest red shift (GHz) | centroid (GHz) | blue energy (%)")
for name, run in (("simple model", base), ("with recovery", slow),
                  ("with compression and heating", compressed),
                  ("with internal loss", lossy), ("all together", together)):
    print(f"{name} | {np.min(run['shift']):.4f} | "
          f"{mean_shift(run['p'], run['shift']):.4f} | {blue_percent(run):.3f}")
print(f"with recovery: shift turns blue at {time[cross]:.2f} ps, where output "
      f"is {100 * slow['p'][cross] / np.max(slow['p']):.2f} % of its peak")
print(f"gain tilt: centroid shift of size {tilt_shift:.4f} GHz, either sign")
print("PASS")
```

Printed output:

```
wavelength 1550 nm; photon energy 0.7999 eV; frequency 193.41 THz
length 500 um; active width 2.0 um; thickness 0.20 um
confinement 0.3; differential gain 2.50e-16 cm^2
alpha 5.0; index slope dn/dN -1.542e-20 cm^3
transparency density 1.00e+18 cm^-3; initial density 2.228e+18 cm^-3
unsaturated gain 20.0 dB = factor 100.0; h0 4.6052; modal gain 92.10 1/cm
saturation energy 6.835 pJ
input pulse: energy 20.0 fJ; FWHM 20.0 ps; peak power 0.9394 mW
input energy / saturation energy 0.00293
output energy 1.7566 pJ; peak output power 82.49 mW
final h 4.3511; fall of h 0.2541; final gain 18.897 dB
total phase rise 0.6352 rad
output facet: final fall of N 2.783e+17 cm^-3; fraction of N - N0 0.2266
output facet: final active-index rise 4.291e-03
time (ps) | gain factor | P_out (mW) | shift formula, crests (GHz)
 -20.0 |  99.732 |   5.856 |  -0.3375,  -0.3386
 -10.0 |  96.654 |  45.400 |  -2.6155,  -2.6162
   0.0 |  87.356 |  82.066 |  -4.7226,  -4.7198
  10.0 |  79.698 |  37.436 |  -2.1519,  -2.1527
  20.0 |  77.725 |   4.564 |  -0.2622,  -0.2631
largest red shift -4.7474 GHz at -0.88 ps; wavelength change 0.03804 nm
spectral centroid: formula -3.3567 GHz; Fourier transform -3.3567 GHz
double pulse (0.5 + 0.3 pJ): shift from -76.79 to 0.00 GHz; final h 2.126
absorber with h0 -3.0, same double pulse: largest shift +3.102 GHz
1 ps recovery: shift from -0.3761 to +0.3747 GHz
assumed for neglected effects: recovery 500 ps; compression power 1.0 W
  heating index factor 2.0; internal loss 10.0 1/cm; gain tilt h0 per 5.0 THz
case | largest red shift (GHz) | centroid (GHz) | blue energy (%)
simple model | -4.7475 | -3.3567 | 0.000
with recovery | -4.6574 | -3.2628 | 0.579
with compression and heating | -4.6281 | -3.1453 | 0.089
with internal loss | -5.2304 | -3.6984 | 0.000
all together | -5.0130 | -3.3586 | 1.929
with recovery: shift turns blue at 21.12 ps, where output is 4.05 % of its peak
gain tilt: centroid shift of size 0.0809 GHz, either sign
PASS
```
